**Sheet density from the period of quantum oscillations**

The program tests $n=2e/(hP)$, where $n$ is the sheet density of a spin-degenerate two-dimensional electron gas, $P$ the oscillation period in inverse normal field, $e$ the elementary charge and $h$ the Planck constant. For $P=0.0500$ per tesla it prints $n=9.672\times10^{11}$ cm$^{-2}$. It diagonalizes a lattice on a torus and asserts that each of the three lowest Landau levels holds one state per flux quantum, for 12 and for 18 quanta. It then fills broadened levels at 2 K, locates the minima of the density of states, and asserts that the formula returns each of three chosen densities to within 0.5%. Further assertions cover a different mass, a fixed chemical potential, a 30 degree tilt, and a spin splitting of half the Landau spacing, for which the period falls to 0.0250 per tesla. For a 10 nm GaAs well with rough parameters, a mean-field calculation gives a second-subband gap of about 90 meV, above the Fermi energy of about 35 meV. The output also shows that reading the period as 0.045 or 0.055 per tesla changes the density far more than ignoring a 5 degree tilt does.

## Numerical verification

```python
# Result under test: a spin-degenerate two-dimensional electron gas whose
# quantum oscillations have period P in inverse perpendicular field B has
# sheet density n = 2 e / (h P), or n = 1 / (pi P) in atomic units.
# Symbols: e elementary charge, h Planck constant, m effective mass ratio,
# E_F zero-field Fermi energy, g spin g-factor magnitude.
# Energies are in meV unless a name says otherwise; fields are in tesla.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

e, h, hbar, m_e = const.e, const.h, const.hbar, const.m_e
bohr = const.physical_constants["Bohr radius"][0]
mu_b = const.physical_constants["Bohr magneton"][0] / e * 1e3  # meV/T

period = 0.0500        # 1/T
mass = 0.067           # rough value for GaAs
g_factor = 0.44        # rough magnitude for GaAs
temperature = 2.0      # K
level_width = 0.3      # rms Gaussian width, meV
well_width = 10.0      # nm
barrier = 0.25         # eV, rough
permittivity = 12.9    # rough value for GaAs
thermal = const.k * temperature / e * 1e3


def density_from_period(p, spins=2):
    """Sheet density in cm^-2 from a period in 1/T."""
    return spins * e / (h * p) * 1e-4


def fermi_energy(density, m):
    """Zero-field Fermi energy in meV for a density in cm^-2."""
    return np.pi * hbar**2 * density * 1e4 / (m * m_e) / e * 1e3


def landau_spacing(field, m):
    return hbar * field / (m * m_e) * 1e3


def torus_spectrum(side, flux):
    """Square lattice on a torus pierced by a whole number of flux quanta."""
    ham = np.zeros((side**2, side**2), dtype=complex)
    for x in range(side):
        for y in range(side):
            here = x * side + y
            right = ((x + 1) % side) * side + y
            up = x * side + (y + 1) % side
            angle_x = -2*np.pi*flux*y/side if x == side - 1 else 0.0
            angle_y = 2*np.pi*flux*x/side**2
            for there, angle in ((right, angle_x), (up, angle_y)):
                ham[there, here] -= np.exp(1j * angle)
                ham[here, there] -= np.exp(-1j * angle)
    return np.linalg.eigvalsh(ham)


# Count states per Landau level by diagonalization, at two field strengths.
level_counts = {}
for flux in (12, 18):
    side = 24
    energies = torus_spectrum(side, flux)
    continuum_spacing = 4 * np.pi * flux / side**2
    breaks = np.where(np.diff(energies) > 0.5 * continuum_spacing)[0] + 1
    groups = np.split(energies, breaks)
    level_counts[flux] = [len(group) for group in groups[:3]]
    assert level_counts[flux] == [flux] * 3
    spacing = groups[1].mean() - groups[0].mean()
    # The lattice lowers the spacing by a few per cent at these fluxes.
    assert abs(spacing / continuum_spacing - 1) < 0.06

nodes, weights = np.polynomial.hermite.hermgauss(24)
weights = weights / np.sqrt(np.pi)
inverse_field = np.linspace(0.36, 0.99, 400)


def simulate(density, m, g=0.0, tilt=0.0, fixed_energy=None):
    """Measured period, minima and relative density of states."""
    field = 1 / inverse_field
    normal_field = field * np.cos(np.radians(tilt))
    orbital = landau_spacing(normal_field, m)[:, None] * (np.arange(45) + 0.5)
    half_split = 0.5 * g * mu_b * field[:, None]
    levels = np.hstack((orbital - half_split, orbital + half_split))
    spread = levels[:, :, None] + np.sqrt(2) * level_width * nodes
    states = e * normal_field / h * 1e-4    # per spin and level, cm^-2
    if fixed_energy is None:
        low, high = np.zeros(len(field)), np.full(len(field), 90.0)
        for _ in range(42):
            middle = 0.5 * (low + high)
            occupied = expit((middle[:, None, None] - spread) / thermal)
            total = states * (occupied @ weights).sum(axis=1)
            low = np.where(total < density, middle, low)
            high = np.where(total < density, high, middle)
        potential = 0.5 * (low + high)
    else:
        potential = np.full(len(field), fixed_energy)
    scaled = (potential[:, None, None] - spread) / thermal
    slope = (expit(scaled) * expit(-scaled)) @ weights / thermal
    relative = states * slope.sum(axis=1) * fermi_energy(1.0, m)
    step = inverse_field[1] - inverse_field[0]
    minima = []
    for i in range(1, len(relative) - 1):
        left, mid, right = relative[i - 1:i + 2]
        if mid < left and mid <= right:
            shift = 0.5 * (left - right) / (left - 2 * mid + right)
            minima.append(inverse_field[i] + shift * step)
    minima = np.array(minima)
    assert len(minima) >= 5
    measured = np.polyfit(np.arange(len(minima)), minima, 1)[0]
    return measured, minima, relative


def subband_gap(width, depth, density):
    """Gap in eV between the two lowest subbands, doping on both sides."""
    z = np.linspace(-15.0, 15.0, 301)
    step = z[1] - z[0]
    kinetic = hbar**2 / (2 * mass * m_e * e) * 1e18 / step**2
    well = np.where(np.abs(z) > width / 2 - 1e-9, depth, 0.0)
    field = e * density * 1e4 / (2 * const.epsilon_0 * permittivity) * 1e-9
    distance = np.abs(z[:, None] - z[None, :])
    mean_field = np.zeros(len(z))
    previous = 0.0
    for _ in range(40):
        values, vectors = eigh_tridiagonal(
            2 * kinetic + well + mean_field, np.full(len(z) - 1, -kinetic),
            select="i", select_range=(0, 1))
        gap = values[1] - values[0]
        change = abs(gap - previous)
        previous = gap
        mean_field = -field * distance @ vectors[:, 0]**2
    assert change < 1e-6
    return gap


density = density_from_period(period)
energy_f = fermi_energy(density, mass)
assert abs(density / 9.7e11 - 1) < 0.005

# Atomic-unit form, converted with the atomic unit of magnetic field.
field_unit = hbar / (e * bohr**2)
density_au = 1 / (np.pi * period * field_unit)
assert abs(density_au / (bohr * 100)**2 / density - 1) < 1e-8

# Grid and damping move single minima slightly: 0.5 per cent on the period.
tolerance = 0.005
for chosen in (6.0e11, 8.0e11, 1.2e12):
    found = simulate(chosen, mass)[0]
    assert abs(density_from_period(found) / chosen - 1) < tolerance

example_period, minima, relative = simulate(density, mass, g=g_factor)
assert abs(example_period / period - 1) < tolerance
# Minima must sit at whole numbers of filled spin-degenerate levels.
assert np.max(np.abs(minima / period - np.round(minima / period))) < 0.05

heavy_period = simulate(density, 0.10)[0]
assert abs(heavy_period / period - 1) < tolerance
reservoir_period = simulate(density, mass, fixed_energy=energy_f)[0]
assert abs(reservoir_period / period - 1) < tolerance

# Here the spin splitting is half the Landau spacing.
split_period = simulate(density, mass, g=1 / mass)[0]
assert abs(density_from_period(split_period, 1) / density - 1) < tolerance

tilt_test = 30.0
tilted_period = simulate(density, mass, tilt=tilt_test)[0]
tilted_density = density_from_period(tilted_period) * np.cos(
    np.radians(tilt_test))
assert abs(tilted_density / density - 1) < tolerance

hard_wall = 3 * np.pi**2 * hbar**2 / (
    2 * mass * m_e * e * (well_width * 1e-9)**2)
assert abs(subband_gap(well_width, 1e4, 0.0) / hard_wall - 1) < 0.01
gap = subband_gap(well_width, barrier, density) * 1e3
assert gap > energy_f + 10 * thermal

field_ten = 1 / (10 * period)
field_eleven = 1 / (11 * period)
states_ten = 2 * e * field_ten / h * 1e-4
assert abs(10 * states_ten / density - 1) < 1e-10
spacing_ten = landau_spacing(field_ten, mass)
zeeman_ten = g_factor * mu_b * field_ten
assert zeeman_ten < level_width < spacing_ten
weak = relative[inverse_field > 0.93]
assert weak.max() - weak.min() > 0.1
tilt_error = 100 * (1 / np.cos(np.radians(5.0)) - 1)

print(f"Inverse-field period: {period:.4f} 1/T")
print(f"Oscillation frequency: {1/period:.2f} T")
print(f"Elementary charge: {e:.6e} C")
print(f"Planck constant: {h:.6e} J s")
print(f"Sheet density: {density:.4e} cm^-2")
print(f"Sheet density, converted: {density*1e-14:.5f} nm^-2")
print(f"Tenth minimum, field: {field_ten:.4f} T")
print(f"Eleventh minimum, field: {field_eleven:.4f} T")
print(f"States per level at tenth minimum, both spins: {states_ten:.4e} cm^-2")
print(f"Ten filled levels: {10*states_ten:.4e} cm^-2")
for flux, counts in level_counts.items():
    print(f"Torus with {flux} flux quanta, states in 3 levels: {counts}")
print(f"Simulated period, example: {example_period:.5f} 1/T")
print(f"Simulated period, mass 0.10: {heavy_period:.5f} 1/T")
print(f"Simulated period, fixed potential: {reservoir_period:.5f} 1/T")
print(f"Simulated period, spin resolved: {split_period:.5f} 1/T")
print(f"Simulated period, tilt {tilt_test:.0f} degrees: {tilted_period:.5f} 1/T")
print(f"Effective mass ratio: {mass:.3f} (no unit)")
print(f"g-factor magnitude: {g_factor:.2f} (no unit)")
print(f"Relative permittivity: {permittivity:.1f} (no unit)")
print(f"Temperature: {temperature:.1f} K")
print(f"Thermal energy: {thermal:.3f} meV")
print(f"Rms level width: {level_width:.2f} meV")
print(f"Landau spacing at tenth minimum: {spacing_ten:.3f} meV")
print(f"Zeeman splitting at tenth minimum: {zeeman_ten:.3f} meV")
print(f"Fermi energy: {energy_f:.2f} meV")
print(f"Well width: {well_width:.1f} nm")
print(f"Barrier height: {barrier:.2f} eV")
print(f"Gap to second subband: {gap:.1f} meV")
print(f"Relative density of states near 1 T, lowest: {weak.min():.3f}")
print(f"Relative density of states near 1 T, highest: {weak.max():.3f}")
print(f"Density overestimate if 5 degree tilt is ignored: {tilt_error:.2f} %")
for reading in (0.045, 0.055):
    print(f"Density if period is {reading:.3f} 1/T: "
          f"{density_from_period(reading):.3e} cm^-2")
print("finished without a failed check")
```

Running it gives:

```
Inverse-field period: 0.0500 1/T
Oscillation frequency: 20.00 T
Elementary charge: 1.602177e-19 C
Planck constant: 6.626070e-34 J s
Sheet density: 9.6720e+11 cm^-2
Sheet density, converted: 0.00967 nm^-2
Tenth minimum, field: 2.0000 T
Eleventh minimum, field: 1.8182 T
States per level at tenth minimum, both spins: 9.6720e+10 cm^-2
Ten filled levels: 9.6720e+11 cm^-2
Torus with 12 flux quanta, states in 3 levels: [12, 12, 12]
Torus with 18 flux quanta, states in 3 levels: [18, 18, 18]
Simulated period, example: 0.05000 1/T
Simulated period, mass 0.10: 0.04999 1/T
Simulated period, fixed potential: 0.05000 1/T
Simulated period, spin resolved: 0.02500 1/T
Simulated period, tilt 30 degrees: 0.04330 1/T
Effective mass ratio: 0.067 (no unit)
g-factor magnitude: 0.44 (no unit)
Relative permittivity: 12.9 (no unit)
Temperature: 2.0 K
Thermal energy: 0.172 meV
Rms level width: 0.30 meV
Landau spacing at tenth minimum: 3.456 meV
Zeeman splitting at tenth minimum: 0.051 meV
Fermi energy: 34.56 meV
Well width: 10.0 nm
Barrier height: 0.25 eV
Gap to second subband: 87.3 meV
Relative density of states near 1 T, lowest: 0.361
Relative density of states near 1 T, highest: 1.688
Density overestimate if 5 degree tilt is ignored: 0.38 %
Density if period is 0.045 1/T: 1.075e+12 cm^-2
Density if period is 0.055 1/T: 8.793e+11 cm^-2
finished without a failed check
```
